# The oxide wedge around a fast-oxidising AlGaAs layer: verification in Python

```python
"""Oxide wedge around a fast-oxidising layer buried between slower layers.

Result under test: for isotropic, reaction-limited fronts the oxide flank in
each slow layer makes an angle theta with the layer plane, where
    sin(theta) = v_slow / v_fast.
x: distance from the exposed mesa edge; d: distance into a slow layer from
the fast/slow interface; t: time. The arrival time T(x, d) obeys
|grad T| = 1/speed, with T = 0 on the exposed edge x = 0.
ell: oxidant diffusivity divided by the fast-layer reaction velocity.
Lengths are in nm and times in min, except in the scaled grid test.
"""
import math
import numpy as np
from scipy.constants import k as k_boltzmann, e as e_charge
from scipy.optimize import brentq, minimize_scalar


def solve_eikonal(ratio, nx=240, n_slow=60, n_fast=5):
    """Fast sweeping on a unit grid; fast speed 1, slow speed = ratio."""
    ny = 2 * n_slow + n_fast
    big = 1e9
    T = [[big] * (nx + 2) for _ in range(ny + 2)]
    for j in range(1, ny + 1):
        T[j][0] = 0.0
    cost = [1.0 / ratio] * (ny + 2)
    for j in range(n_slow + 1, n_slow + n_fast + 1):
        cost[j] = 1.0
    rows, cols = range(1, ny + 1), range(1, nx + 1)
    for _ in range(20):
        change = 0.0
        for row_order in (rows, rows[::-1]):
            for col_order in (cols, cols[::-1]):
                for j in row_order:
                    here, below, above, f = T[j], T[j - 1], T[j + 1], cost[j]
                    for i in col_order:
                        a = min(here[i - 1], here[i + 1])
                        b = min(below[i], above[i])
                        if abs(a - b) >= f:
                            new = min(a, b) + f
                        else:
                            new = 0.5 * (a + b + math.sqrt(2*f*f - (a-b)**2))
                        if new < here[i] - 1e-12:
                            change = max(change, here[i] - new)
                            here[i] = new
        if change < 1e-9:
            break
    assert change < 1e-9
    top_fast_row = n_slow + n_fast
    return np.array([T[top_fast_row + m][:nx + 1] for m in range(n_slow + 1)])


def time_via_fast(x, d, vf, vx, vz):
    """Least time along the fast layer, then straight into the slow layer."""
    def travel(xp):
        return xp / vf + math.hypot((x - xp) / vx, d / vz)
    return minimize_scalar(travel, bounds=(0.0, x), method="bounded",
                           options={"xatol": 1e-7}).fun


# --- Grid solution of the front equation, given only the two speeds ---
print("Grid solution of the front equation (half-angles in degrees)")
for ratio in (0.3, 0.5, 0.7):
    T_grid = solve_eikonal(ratio)
    xs = np.arange(T_grid.shape[1])
    x_low, x_high = [np.interp(200.0, T_grid[m], xs) for m in (5, 20)]
    angle_grid = math.degrees(math.atan2(15.0, x_low - x_high))
    angle_sine = math.degrees(math.asin(ratio))
    angle_tan = math.degrees(math.atan(ratio))
    print(f"  speed ratio {ratio:.1f}: grid {angle_grid:.2f}, "
          f"sine law {angle_sine:.2f}, tangent law {angle_tan:.2f}")
    assert abs(angle_grid - angle_sine) < 0.2
    # whole map, including the flat front that starts at the mesa edge
    ds = np.arange(T_grid.shape[0])[:, None]
    T_formula = np.minimum(xs + ds * math.sqrt(1 - ratio**2) / ratio,
                           xs / ratio)
    T_formula[0] = xs
    cells_off = np.max(np.abs(T_grid - T_formula)) * ratio
    print(f"    largest arrival-time error: {cells_off:.2f} slow-cell times")
    assert cells_off < 2.0   # first-order grid smears the front's corner

# --- Worked example: rough round parameters for wet AlGaAs oxidation ---
v_fast, v_slow = 1000.0, 50.0
h_fast, b_slow = 50.0, 200.0
t_end, temperature = 10.0, 700.0
s = v_slow / v_fast
theta = math.asin(s)
tip = v_fast * t_end


def front_height(behind):
    x = tip - behind
    return brentq(lambda d: min(time_via_fast(x, d, v_fast, v_slow, v_slow),
                                x / v_slow) - t_end, 0.0, 2000.0)


def junction_height(t):
    x = v_slow * t
    return brentq(lambda d: time_via_fast(x, d, v_fast, v_slow, v_slow) - t,
                  1e-3, 5000.0)


d1, d3 = front_height(1000.0), front_height(3000.0)
theta_search = math.atan((d3 - d1) / 2000.0)
assert abs(theta_search / theta - 1) < 1e-4
assert abs(d3 / (3000.0 * math.tan(theta)) - 1) < 1e-4
d_join = v_slow * t_end * (1 - s) / math.cos(theta)
assert abs(junction_height(t_end) / d_join - 1) < 1e-4
t_span = b_slow * math.cos(theta) / (v_slow * (1 - s))
assert abs(junction_height(t_span) / b_slow - 1) < 1e-4
length = b_slow / math.tan(theta)
assert abs(front_height(length) / b_slow - 1) < 1e-4

print("Worked example")
print(f"  fast speed {v_fast:.0f} nm/min, slow speed {v_slow:.0f} nm/min")
print(f"  fast layer {h_fast:.0f} nm, each slow layer {b_slow:.0f} nm")
print(f"  time {t_end:.0f} min, temperature {temperature:.0f} K")
print(f"  speed ratio s = {s:.3f}")
print(f"  half-angle, sine law: {math.degrees(theta):.3f} deg"
      f" = {theta:.5f} rad")
print(f"  half-angle, path search: {math.degrees(theta_search):.3f} deg")
print(f"  full angle between flanks: {2*math.degrees(theta):.3f} deg")
print(f"  tan(theta) = {math.tan(theta):.5f}, cos(theta) = "
      f"{math.cos(theta):.5f}")
print(f"  tip position: {tip:.0f} nm")
print(f"  flank height 1000 nm behind tip: {d1:.2f} nm")
print(f"  flank height 3000 nm behind tip: {d3:.2f} nm")
print(f"  wedge length across slow layer: {length:.0f} nm")
print(f"  flat edge front in slow layer: {v_slow*t_end:.0f} nm")
print(f"  junction height if slow layer were thick: {d_join:.1f} nm")
print(f"  time for wedge to span slow layer: {t_span:.2f} min")

# --- Oxidant transport: both speeds proportional to local concentration ---
ell = 50000.0
dx, dt = 25.0, 0.005
x = np.arange(0.0, tip + dx, dx)
d = np.zeros_like(x)
L, t = 0.0, 0.0
while L < tip:
    L_mid = L + 0.5 * dt * v_fast / (1 + L / ell)
    L_new = L + dt * v_fast / (1 + L_mid / ell)
    exposed = np.clip((L_new - x) / (L_new - L), 0.0, 1.0)
    slope = np.empty_like(d)
    slope[1:] = np.diff(d) / dx
    slope[0] = slope[1]
    conc = 1 - x / (L_mid + ell)
    d = d + exposed * dt * v_slow * conc * np.sqrt(1 + slope**2)
    L, t = L_new, t + dt
behind = L - x
chosen = (behind > 500.0) & (behind < 4500.0)
bent = math.tan(theta) * (behind + behind**2 / (2 * ell))
bent_error = np.max(np.abs(d[chosen] / bent[chosen] - 1))
assert bent_error < 5e-3    # small-slope formula and first-order stepping
t_transport = (tip + tip**2 / (2 * ell)) / v_fast
assert abs(t - t_transport) < 2 * dt
length_bent = ell * (math.sqrt(1 + 2 * length / ell) - 1)
length_march = L - np.interp(-b_slow, -d, x)
assert abs(length_march / length_bent - 1) < 5e-3

# Diffusion along the oxide, with consumption on both flanks and at the tip.
# The flanks are held straight here, which is not the self-consistent shape;
# with the bent flanks the tip value agrees closely with the linear profile.
n = 500
w = tip / n
faces = np.linspace(0.0, tip, n + 1)
height = h_fast + 2 * np.minimum(b_slow, (tip - faces) * math.tan(theta))
centres = 0.5 * (faces[1:] + faces[:-1])
sink = np.where(tip - centres < length, 2 * math.tan(theta) * w, 0.0)
A, rhs = np.diag(sink), np.zeros(n)
for i in range(n - 1):
    g = ell * height[i + 1] / w
    A[i, i] += g
    A[i + 1, i + 1] += g
    A[i, i + 1] -= g
    A[i + 1, i] -= g
g_edge = 2 * ell * height[0] / w
A[0, 0] += g_edge
rhs[0] = g_edge
A[-1, -1] += h_fast / (1 + w / (2 * ell))
c_tip = np.linalg.solve(A, rhs)[-1] / (1 + w / (2 * ell))
c_line = 1 / (1 + tip / ell)
assert abs(c_tip / c_line - 1) < 0.01   # gap comes from imposing straight flanks

print("Neglected effects, from rough assumed inputs")
print(f"  transport length ell: {ell:.0f} nm")
print(f"  relative oxidant at tip: line {c_line:.4f}, imposed straight flanks {c_tip:.4f}")
print(f"  time to same depth with transport: {t_transport:.2f} min")
print(f"  wedge length with transport: formula {length_bent:.0f} nm, "
      f"stepped {length_march:.0f} nm")
print(f"  largest error of bent-flank formula: {100*bent_error:.2f} %")
print(f"  oxidant drop across slow layer, order s*b/ell: {s*b_slow/ell:.1e}")

# --- Unequal lateral and vertical speeds in the slow layer ---
def angle_elliptic(vf, vx, vz):
    return math.atan(vz / math.sqrt(vf**2 - vx**2))


for vf, vx, vz in ((1000.0, 50.0, 40.0), (1000.0, 600.0, 300.0)):
    x0, d0, step = 8000.0, 100.0, 10.0
    Tx = (time_via_fast(x0 + step, d0, vf, vx, vz)
          - time_via_fast(x0 - step, d0, vf, vx, vz))
    Td = (time_via_fast(x0, d0 + step, vf, vx, vz)
          - time_via_fast(x0, d0 - step, vf, vx, vz))
    assert abs(math.atan2(Tx, Td) / angle_elliptic(vf, vx, vz) - 1) < 1e-4
theta_aniso = angle_elliptic(v_fast, v_slow, 0.8 * v_slow)
print(f"  half-angle, vertical slow speed 20 % lower: "
      f"{math.degrees(theta_aniso):.3f} deg")

# --- Other sensitivities ---
theta_thin = math.asin(v_slow / (0.8 * v_fast))
print(f"  half-angle, embedded fast layer 20 % slower: "
      f"{math.degrees(theta_thin):.3f} deg")
delta_E, delta_T = 0.4, 5.0
kB = k_boltzmann / e_charge
s_hot = s * math.exp(delta_E / kB * (1/temperature
                                     - 1/(temperature + delta_T)))
print(f"  activation energy, slow minus fast: {delta_E:.1f} eV")
print(f"  half-angle at {delta_T:.0f} K higher: "
      f"{math.degrees(math.asin(s_hot)):.3f} deg")
contraction = 0.05
theta_shrunk = math.atan((1 - contraction) * math.tan(theta))
print(f"  half-angle after {100*contraction:.0f} % thickness contraction: "
      f"{math.degrees(theta_shrunk):.3f} deg")
grading = 10.0
print(f"  {grading:.0f} nm graded interface: flank shifts along x by at most "
      f"{grading/math.tan(theta):.0f} nm")
print("PASS")
```

Running it gives:

```
Grid solution of the front equation (half-angles in degrees)
  speed ratio 0.3: grid 17.46, sine law 17.46, tangent law 16.70
    largest arrival-time error: 0.36 slow-cell times
  speed ratio 0.5: grid 30.00, sine law 30.00, tangent law 26.57
    largest arrival-time error: 0.35 slow-cell times
  speed ratio 0.7: grid 44.43, sine law 44.43, tangent law 34.99
    largest arrival-time error: 0.29 slow-cell times
Worked example
  fast speed 1000 nm/min, slow speed 50 nm/min
  fast layer 50 nm, each slow layer 200 nm
  time 10 min, temperature 700 K
  speed ratio s = 0.050
  half-angle, sine law: 2.866 deg = 0.05002 rad
  half-angle, path search: 2.866 deg
  full angle between flanks: 5.732 deg
  tan(theta) = 0.05006, cos(theta) = 0.99875
  tip position: 10000 nm
  flank height 1000 nm behind tip: 50.06 nm
  flank height 3000 nm behind tip: 150.19 nm
  wedge length across slow layer: 3995 nm
  flat edge front in slow layer: 500 nm
  junction height if slow layer were thick: 475.6 nm
  time for wedge to span slow layer: 4.21 min
Neglected effects, from rough assumed inputs
  transport length ell: 50000 nm
  relative oxidant at tip: line 0.8333, imposed straight flanks 0.8293
  time to same depth with transport: 11.00 min
  wedge length with transport: formula 3847 nm, stepped 3847 nm
  largest error of bent-flank formula: 0.01 %
  oxidant drop across slow layer, order s*b/ell: 2.0e-04
  half-angle, vertical slow speed 20 % lower: 2.293 deg
  half-angle, embedded fast layer 20 % slower: 3.583 deg
  activation energy, slow minus fast: 0.4 eV
  half-angle at 5 K higher: 3.004 deg
  half-angle after 5 % thickness contraction: 2.723 deg
  10 nm graded interface: flank shifts along x by at most 200 nm
PASS
```
